## Shell closings of a circular dot with spin and valley degeneracy

**Problem.** Electrons in a model Si/SiGe dot move in a plane, with isotropic effective mass $m$, in a circular harmonic potential. Using the smallest basis that suffices, find the electron numbers at which the first three shells close. Compare them with the formula for $k$ shells, and compute the addition energies for a valley splitting below 0.05 meV.

**Premises.** Temperature and magnetic field are zero, and there is no spin–orbit coupling. The one-electron Hamiltonian is

$$H=\frac{p^2}{2m}+\frac12 m\omega^2r^2+\frac{\Delta}{2}\tau_x ,$$

where the Pauli matrix $\tau_x$ couples two valleys and the splitting $\Delta\ge0$ is the same for every orbital. Each pair of electrons has the same interaction energy $E_C$. The assumed model parameters are $\hbar\omega=$ 2 meV, $\Delta=$ 0.04 meV and $E_C=$ 3 meV. A shell consists of all states with the same orbital energy, and $g$ is the number of spin–valley states per orbital.

### 1. Six orbital functions

Measure $x$ and $y$ in units of $\sqrt{\hbar/m\omega}$. The orbital part of $H$ is then $\hbar\omega\,\hat h$, with

$$\hat h=-\tfrac12(\partial_x^2+\partial_y^2)+\tfrac12(x^2+y^2).$$

Let $G=e^{-(x^2+y^2)/2}$. For integers $a,b\ge0$, differentiation gives

$$\hat h\,(x^ay^bG)=\Big[(a+b+1)x^ay^b-\tfrac12a(a-1)x^{a-2}y^b-\tfrac12b(b-1)x^ay^{b-2}\Big]G. \tag{1}$$

The polynomial degree does not rise, so $\hat h$ maps the span of

$$G,\quad xG,\quad yG,\quad x^2G,\quad xyG,\quad y^2G$$

into itself. Eigenfunctions found in this span are therefore eigenfunctions of the full operator. With column $j$ holding the expansion of $\hat h$ applied to the $j$th function,

$$M=\begin{pmatrix}1&0&0&-1&0&-1\\0&2&0&0&0&0\\0&0&2&0&0&0\\0&0&0&3&0&0\\0&0&0&0&3&0\\0&0&0&0&0&3\end{pmatrix}.$$

The matrix is triangular, so

$$\det(z-M)=(z-1)(z-2)^2(z-3)^3 .$$

The shells $s=1,2,3$ have orbital energy $s\hbar\omega$ and contain 1, 2 and 3 orbitals. These six orbitals are linearly independent, so no smaller basis contains all three shells.

### 2. Filling the shells

By the Pauli principle each orbital takes $g$ electrons: $g=2$ for one valley, and $g=4$ for two degenerate valleys ($\Delta=0$). The running totals are the closing numbers.

| Shell $s$ | Eigenfunctions (unnormalised) | Total, $g=2$ | Total, $g=4$ |
|---|---|---|---|
| 1 | $G$ | 2 | 4 |
| 2 | $xG,\ yG$ | 6 | 12 |
| 3 | $(x^2-\tfrac12)G,\ xyG,\ (y^2-\tfrac12)G$ | 12 | 24 |

### 3. Comparison with the general statement

Take all monomials of degree at most $k-1$, ordered by degree. By Eq. (1) the matrix is again triangular, with diagonal entries $a+b+1$. The eigenvalue $s$ occurs once for each pair $(a,b)$ with $a+b=s-1$, that is, $s$ times. Since $\hat h$ is Hermitian, it has $s$ independent eigenfunctions there.

As $k$ grows, these spans come to include every product of Hermite functions. Those products are complete, so no level is missed. The first $k$ shells hold

$$\boxed{N_k=g\sum_{s=1}^{k}s=\frac{g\,k(k+1)}{2}}$$

electrons. For $k=1,2,3$ this gives **2, 6, 12** with one valley and **4, 12, 24** with two, as the six-function model does. It also places the next shell at $4\hbar\omega$.

### 4. Finite valley splitting

The eigenvalues of $\tau_x$ are $\pm1$, so each shell splits into two levels,

$$\varepsilon_{s,\pm}=s\hbar\omega\pm\frac{\Delta}{2},$$

each holding $2s$ electrons. For $\Delta<\hbar\omega$ neighbouring shells do not overlap. The 24 states of the model have these energies:

| $s$ | $\varepsilon_{s,-}$ (meV) | $\varepsilon_{s,+}$ (meV) | States per level |
|---|---|---|---|
| 1 | 1.98 | 2.02 | 2 |
| 2 | 3.98 | 4.02 | 4 |
| 3 | 5.98 | 6.02 | 6 |

The lower level of shell $k$ is full at $N=2k(k-1)+2k=2k^2$, and a gap $\Delta$ follows. The whole shell is full at $N=2k(k+1)$, and a gap $\hbar\omega-\Delta$ follows.

### 5. Addition energies

Number the one-electron states by increasing energy $\varepsilon_i$. The ground-state energy of $N$ electrons is

$$E(N)=\sum_{i=1}^{N}\varepsilon_i+\tfrac12E_C\,N(N-1).$$

Define the addition energy as its second difference:

$$E_{\rm add}(N)=E(N+1)-2E(N)+E(N-1)=E_C+\varepsilon_{N+1}-\varepsilon_N .$$

The entry for $N=24$ uses the fourth shell from step 3.

| $N$ | $E_{\rm add}$ | Model value (meV) |
|---|---|---|
| 4, 12, 24 | $E_C+\hbar\omega-\Delta$ | 4.96 |
| 2, 8, 18 | $E_C+\Delta$ | 3.04 |
| other $N$ from 1 to 23 | $E_C$ | 3.00 |

Measured from $E_C$, the shell peaks are $(\hbar\omega-\Delta)/\Delta=$ 49 times as high as the valley peaks. They are the higher ones whenever $\Delta<\hbar\omega/2$. At the assumed $\hbar\omega$, any nonzero splitting below 0.05 meV gives a ratio above 39.

The one-valley sequence, with a full gap $\hbar\omega$ after each of the first $k$ shells, requires $\varepsilon_{1,+}\ge\varepsilon_{k+1,-}$, that is, $\Delta\ge k\hbar\omega$. For 2, 6, 12 this means $\Delta\ge$ 6.0 meV, which exceeds the stated bound. The model dot therefore closes its shells at **$N=4,\ 12,\ 24$**.